# Splitting a fixed equivalent oxide thickness between SiO2 and HfO2

## Problem

A gate insulator consists of an SiO2 interlayer of thickness $t$ and an HfO2 layer of thickness $t_H$. The stack must have the capacitance of an SiO2 film of thickness $L=1.0$ nm, its equivalent oxide thickness. The parameters are rough typical values:

- SiO2: relative permittivity $\varepsilon_S=3.9$, barrier $\Phi_S=3.1$ eV, tunnelling mass $m_S=0.50$.
- HfO2: $\varepsilon_H=20$, $\Phi_H=1.5$ eV, $m_H=0.15$.

Masses are in units of the free-electron mass $m_e$. Barriers are measured from the Fermi level. The electrodes are alike, the bands are flat and the bias is negligible.

Which $t$ gives the least direct tunnelling, if the thinnest interlayer that can be made is 0.4 nm? When does the answer survive a sum over all electron energies, and a finite bias?

## A tempting solution

Take an electron at the Fermi level moving normal to the layers. Inside a barrier its wavefunction decays at the rate

$$\kappa_i=\sqrt{C m_i\Phi_i},\qquad C=\frac{2m_e}{\hbar^2}=26.2468\ \mathrm{eV^{-1}\,nm^{-2}},$$

which gives

$$\kappa_S=\sqrt{26.2468\times0.50\times3.1}=6.378\ \mathrm{nm^{-1}},$$

$$\kappa_H=\sqrt{26.2468\times0.15\times1.5}=2.430\ \mathrm{nm^{-1}}.$$

A nanometre of SiO2 therefore blocks much better than a nanometre of HfO2. Every bit of HfO2 should be replaced by SiO2, and the best choice is $t=L=1.0$ nm with no HfO2 at all.

## Where it fails

The decay constants are right. The fault is the word "replaced". Comparing one nanometre with one nanometre holds the physical thickness fixed, whereas the problem holds the capacitance fixed. Removing a nanometre of SiO2 makes room for more than a nanometre of HfO2, and the comparison must use that exchange rate.

## Solution for one channel

For layers in series the inverse capacitances per area add:

$$\frac{t}{\varepsilon_0\varepsilon_S}+\frac{t_H}{\varepsilon_0\varepsilon_H}=\frac{L}{\varepsilon_0\varepsilon_S}.$$

Multiplying by $\varepsilon_0\varepsilon_S$ and writing $r=\varepsilon_H/\varepsilon_S=5.128$ gives

$$t+\frac{t_H}{r}=L\quad\Rightarrow\quad t_H=r(L-t).$$

One nanometre of SiO2 is thus exchanged for 5.128 nm of HfO2.

In the WKB approximation the transmission is $e^{-S}$ with $S=2\int\kappa\,dx$. The factor 2 appears because the probability is the square of the amplitude. With flat bands $\kappa$ is constant in each layer, so

$$S(t)=2\kappa_S t+2\kappa_H r(L-t)=2r\kappa_HL+2(\kappa_S-r\kappa_H)\,t.$$

This is linear in $t$. A linear function on an interval $a\le t\le b$ takes its largest value at an end, so the least transmission lies at an end:

- If $\varepsilon_H\kappa_H>\varepsilon_S\kappa_S$, the slope is negative and the thinnest interlayer is best.
- If $\varepsilon_H\kappa_H<\varepsilon_S\kappa_S$, the thickest is best.
- If the products are equal, all splits are equally good.

When $r=1$ the exchange is one for one, and the tempting comparison of decay constants becomes correct.

Here $r\kappa_H=12.462$ nm$^{-1}$ exceeds $\kappa_S=6.378$ nm$^{-1}$. The slope is $2(6.378-12.462)=-12.168$ nm$^{-1}$, and

$$S(0)=2\times12.462\times1.0=24.924,$$

$$S(0.4)=24.924-12.168\times0.4=20.057,$$

$$S(1.0)=24.924-12.168\times1.0\simeq12.757,$$

where the last digit follows from unrounded inputs. The best stack that can be made has 0.4 nm of SiO2 and $5.128\times0.6=3.077$ nm of HfO2. The tempting answer leaks $e^{20.057-12.757}$, or about 1500 times, more. The 0.4 nm interlayer itself costs a factor $e^{24.924-20.057}\simeq130$ relative to pure HfO2.

The ranking tolerates a large error in the HfO2 mass. The products are equal when $r^2m_H\Phi_H=m_S\Phi_S$. With the other parameters held fixed, this needs $m_H=0.50\times3.1/(5.128^2\times1.5)=0.039$, about a quarter of the value used.

**The prefactor.** WKB has been used with a constant prefactor. As a test, the wavefunction $\psi$ and $\psi'/m$ were matched at every interface, for electrodes with kinetic energy 0.1 eV and normal mass 0.92. The logarithm of the full transmission is $-26.70$, $-21.61$ and $-14.06$ at $t=0$, 0.4 and 1.0 nm. It rises throughout a grid of 201 thicknesses, so the same end wins. Between the two ends it changes by 12.63, against 12.17 in WKB.

With the HfO2 barrier lowered to 0.1 eV, $r^2m_H\Phi_H=0.39$ eV falls below $m_S\Phi_S=1.55$ eV. The full calculation then puts the best split at $t=1.0$ nm, as the rule requires.

## The sum over channels

The leakage is carried by electrons of many energies $E$ (from the Fermi level) and transverse wavevectors $k$. A small bias $V$ shifts one Fermi function $f$ against the other, so their difference is $qV(-\partial f/\partial E)$ to first order. The conductance per area is

$$G=\frac{g\,e^2}{h}\int dE\left(-\frac{\partial f}{\partial E}\right)\int\frac{d^2k}{(2\pi)^2}\,e^{-S(E,k)},$$

where $g=4$ counts two spins and two silicon valleys, and $k$ runs over the states the electrode offers. Each channel has its own linear action $A+Bt$, so $G$ is a sum of terms $w\,e^{-A-Bt}$ with $w>0$ independent of $t$. Differentiating twice,

$$G''(t)=\sum wB^2e^{-A-Bt}\ge0 .$$

A sum of exponentials is therefore convex, and a convex function can have its minimum inside the interval. Since $G(t)\ge G(a)+G'(a)(t-a)$, the thin end $a$ is best if $G'(a)\ge0$. If $G'(a)<0$, a slightly thicker interlayer leaks less.

The question is which channels have $B>0$. For isotropic barrier masses and energies below both barriers, $\kappa_i^2=Cm_i(\Phi_i-E)+k^2$, and hence

$$r^2\kappa_H^2-\kappa_S^2=C\left[r^2m_H(\Phi_H-E)-m_S(\Phi_S-E)\right]+(r^2-1)k^2 .$$

Transverse motion adds a positive term when $r>1$ and so favours HfO2. At $k=0$ the bracket vanishes at

$$E^*=\frac{r^2m_H\Phi_H-m_S\Phi_S}{r^2m_H-m_S}=\frac{5.917-1.55}{3.945-0.50}\ \mathrm{eV}=1.268\ \mathrm{eV}.$$

Above $E^*$ the HfO2 barrier is nearly used up, and SiO2 is the better use of equivalent thickness.

In the 1.0 nm stack electrons at such energies carry little of the current. Reaching $E^*$ costs a Boltzmann exponent $E^*/k_BT$ of about 49 at 300 K and 37 at 400 K, whereas the action at the Fermi level is at most 24.9. With silicon's transverse mass 0.19 and the Fermi level 0.1 eV above the band edge, the sum at 300 K gives $G=6.4\times10^{-3}$, $0.95$ and $1.8\times10^{3}$ S/cm² at $t=0$, 0.4 and 1.0 nm. At 400 K the values are $7.1\times10^{-3}$, $1.0$ and $1.9\times10^{3}$ S/cm². At both temperatures the minimum over a grid from 0 to 1.0 nm is at $t=0$. These sums use $e^{-S}$ without a prefactor. Matching the wavefunctions at every interface lowers them five- to sevenfold and leaves the minimum at $t=0$. A bias of 10 mV then drives about $0.0015$ A/cm² through the stack with the 0.4 nm interlayer at 300 K.

A thick, hot stack behaves differently. For $L=2.5$ nm, pure HfO2 has an action of $2.5\times24.924\simeq62$ at the Fermi level. At 400 K, where $k_BT\simeq0.0345$ eV, passing over its barrier costs a Boltzmann exponent of only $1.5/0.0345\simeq43$. Thermal electrons then dominate, and for them an interlayer helps. Full matching puts the minimum of the summed conductance near 0.9 nm. In WKB it lies at $t\simeq0.83$ nm, with $2.4\times10^{-14}$ S/cm² against $2.2\times10^{-11}$ at $t=0$ and $9.6\times10^{-6}$ at $t=2.5$ nm. The endpoint rule fails for the total there, although in WKB each channel still obeys it. At 300 K the minimum of this thick stack is already interior, but it lies near 0.15 nm in WKB and 0.2 nm with matching, below the thinnest interlayer that can be made. Heating moves it above 0.4 nm, to about 0.6 nm at 350 K. These conductances are so small, about $10^{-16}$ A/cm² at 10 mV near the 400 K minimum, that even a minute weight of defect-assisted paths would outweigh them. The interior optimum therefore belongs to the ideal, defect-free model.

## Finite bias

Let $u$ be the equivalent thickness measured from the injecting electrode, so that $dx=du$ in SiO2 and $dx=r\,du$ in HfO2. The displacement field is continuous, so the potential energy drops by $qVu/L$. Write $\kappa_i(E)=\sqrt{Cm_i(\Phi_i-E)}$ for an electron injected at the Fermi level with $k=0$, and keep $qV<\Phi_H$ so that it stays under the barriers.

If SiO2 comes first,

$$S=2\int_0^t\kappa_S\!\left(\tfrac{qVu}{L}\right)du+2r\int_t^L\kappa_H\!\left(\tfrac{qVu}{L}\right)du,$$

$$\frac{dS}{dt}=2\left[\kappa_S-r\kappa_H\right]_{E=qVt/L}.$$

Expanding $\kappa_i(E)\simeq\kappa_i(1-E/2\Phi_i)$ gives a constant second derivative,

$$\frac{d^2S}{dt^2}\simeq\frac{qV}{L}\left(\frac{r\kappa_H}{\Phi_H}-\frac{\kappa_S}{\Phi_S}\right).$$

A parabola with second derivative $\beta$ departs from its chord over a length $L$ by at most $|\beta|L^2/8$. At 10 mV this is

$$\frac{0.01\times1.0}{8}\left(\frac{12.462}{1.5}-\frac{6.378}{3.1}\right)=0.0078,$$

which agrees with direct integration and is negligible beside the change of 12.17 between the ends.

If HfO2 comes first, the interface lies at $u=L-t$, and the same differentiation gives

$$\frac{dS}{dt}=2\left[\kappa_S-r\kappa_H\right]_{E=qV(1-t/L)} .$$

The bracket is negative below $E^*$ and positive above it. Within WKB, both orders keep the thin end best for $qV<E^*$. For $qV>E^*$ the slope vanishes inside the stack:

- With HfO2 first, $S$ rises and then falls as $t$ grows. The point $t=L(1-E^*/qV)$ is a leakage minimum. At 1.4 V it lies at 0.094 nm in WKB. Matching the wavefunctions moves it to about 0.10 nm, where the transmission is only some 14% below its value at $t=0$.
- With SiO2 first, $S$ falls and then rises. The interior point is a leakage maximum, and the least leakage stays at an end.

The threshold corresponds to an SiO2 field of 12.7 MV/cm, so the interior minimum belongs to a regime where breakdown is a serious concern.

For interlayers of at least 0.4 nm, the thin end stays best in both orders up to $qV=\Phi_H$. With HfO2 first, the interior minimum lies no higher than $1-1.268/1.5=0.155$ nm, so $S$ only falls beyond 0.4 nm. With SiO2 first, the largest $S$ is at 0.4 or 1.0 nm. The bracket $\kappa_S-r\kappa_H$ grows with energy, so $S(0.4)-S(1.0)$ is smallest at $qV=\Phi_H$, where, with $t$ in nm, it is

$$2\int_{0.4}^{1}\left[12.462\sqrt{1-t}-6.378\sqrt{1-\tfrac{1.5}{3.1}t}\,\right]dt\simeq1.5>0 .$$

## Beside a real gate stack

An equivalent thickness near 1 nm, with a few nanometres of HfO2 on a thin SiO2 interlayer, is the regime of high-permittivity transistor gates. The interlayer is kept because it gives a better interface to silicon, so $t=0$ is a mathematical end rather than a recommended design. Three neglected effects can be sized:

- **Operating bias.** If 0.7 V falls entirely across the oxides, the fields are 7.0 MV/cm in SiO2 and 1.4 MV/cm in HfO2. Band bending in a silicon electrode takes part of the gate voltage, so a real gate at 0.7 V has lower fields. For $t=0.4$ nm the action falls from 20.06 to 17.24 with SiO2 first, or 18.47 with HfO2 first. This raises the factor $e^{-S}$ about 17-fold or 5-fold. The prefactor also grows with bias, and matching the wavefunctions gives a rise in transmission of about 57-fold or 14-fold. The thin end remains best.
- **Image force.** With ideal metal planes and rough optical permittivities of 2.1 and 4.0, the actions become 23.10 for pure HfO2 and 9.45 for pure SiO2. The gap between the ends widens from 12.17 to 13.65. Silicon screens less well than a metal, so this overstates the lowering.
- **Traps.** A trap that halves the action gives a path of order $p\,e^{-S/2}$, where $p$ is the weight of such paths. It equals direct tunnelling when $p=e^{-S/2}=4.4\times10^{-5}$ at $t=0.4$ nm. If a defective HfO2 layer exceeds this weight, the ranking derived here for direct tunnelling need not hold for the total current.

Interface dipoles, unlike electrodes, thickness fluctuations, silicon's four other valleys and non-parabolic oxide bands are also left out. An oxide only 0.4 nm thick does not develop the full band gap of bulk SiO2, so using the bulk barrier and mass there is a rough model. The parameters and the main WKB results are collected in the numerical output.

## Values computed for the example and the checks

```
EOT = 1.0 nm; thinnest interlayer = 0.4 nm
permittivity SiO2, HfO2 = 3.9, 20.0; ratio r = 5.128
barrier SiO2, HfO2 = 3.1, 1.5 eV
mass SiO2, HfO2 = 0.5, 0.15 m_e
electrode: Fermi level 0.1 eV above band edge
electrode masses normal, transverse = 0.92, 0.19 m_e
2 m_e/hbar^2 = 26.2468 1/(eV nm^2)
stack capacitance = 3.453 uF/cm^2
decay constant SiO2 = 6.378 1/nm
decay constant HfO2 = 2.430 1/nm
r times HfO2 decay constant = 12.462 1/nm
slope dS/dt_SiO2 = -12.168 1/nm
t_SiO2 0.0 nm: t_HfO2 5.128 nm, S = 24.924, exp(-S) = 1.50e-11
t_SiO2 0.4 nm: t_HfO2 3.077 nm, S = 20.057, exp(-S) = 1.95e-09
t_SiO2 1.0 nm: t_HfO2 0.000 nm, S = 12.757, exp(-S) = 2.88e-06
WKB leakage ratio, 1.0 nm to 0 nm SiO2 = 1.92e+05
WKB leakage ratio, 0.4 nm to 0 nm SiO2 = 129.9
WKB leakage ratio, 1.0 nm to 0.4 nm SiO2 = 1481.3
critical HfO2 mass = 0.0393 m_e
full ln T slope, thick layers = 12.1678 1/nm
full ln T at t_SiO2 0.0 nm = -26.695
full ln T at t_SiO2 0.4 nm = -21.611
full ln T at t_SiO2 1.0 nm = -14.063
low-barrier test, HfO2 barrier = 0.1 eV: best t_SiO2 = 1.0 nm
reversal energy E* = 1.268 eV
chord deviation of S at 0.01 V: computed 0.00783, formula 0.00781
S at 0.7 V, SiO2 first, t_SiO2 0/0.4/1.0 nm = 21.738, 17.235, 12.007
  chord deviation = 0.644
S at 0.7 V, HfO2 first, t_SiO2 0/0.4/1.0 nm = 21.738, 18.471, 12.007
  chord deviation = 0.644
field at 0.7 V: SiO2 7.00, HfO2 1.36 MV/cm
SiO2 field when qV = E*: 12.7 MV/cm
best t_SiO2 at 1.4 V, HfO2 first: search 0.0945, formula 0.0945 nm
G/area at 300 K, t_SiO2 0/0.4/1.0 nm = 6.44e-03, 9.50e-01, 1.78e+03 S/cm^2
  ln[G(1.0 nm)/G(0)] = 12.531
G/area at 400 K, t_SiO2 0/0.4/1.0 nm = 7.08e-03, 1.01e+00, 1.85e+03 S/cm^2
  ln[G(1.0 nm)/G(0)] = 12.474
EOT 2.5 nm, 400 K: least G at t_SiO2 = 0.825 nm
  G there = 2.4e-14, at 0 nm = 2.2e-11, at 2.5 nm = 9.6e-06 S/cm^2
optical permittivity SiO2, HfO2 = 2.1, 4.0
S with image force: HfO2 only 23.101, SiO2 only 9.450
trap-path weight equal to direct, 0.4 nm = 4.4e-05
```
